# Surface spin waves and surface demagnetisation: sc(001) and hcp basal surfaces

## Results

Let the in-plane exchange in the outermost layer of a Heisenberg ferromagnet be $\varepsilon J$, and every other nearest-neighbour exchange $J$. On an sc(001) surface, acoustic surface modes exist for $\varepsilon<1$, and optical ones where $(\varepsilon-1)L>2$, which needs $\varepsilon>5/4$. On an hcp basal surface the same calculation gives different thresholds. On both surfaces the coefficient of the $T^{3/2}$ law is twice the bulk one in the outermost layer.

## Premises and conventions

- The crystal fills a half-space. Its layers are numbered $n=0,1,2,\dots$ from the surface.
- The Hamiltonian is $H=-\sum_{\langle ij\rangle}J_{ij}\,\mathbf S_i\cdot\mathbf S_j$, with each nearest-neighbour bond counted once, $J>0$ and $\varepsilon>0$.
- Anisotropy, dipolar coupling and applied field are left out.
- Magnons are treated as independent bosons (linear spin-wave theory).
- $\mathbf k$ is the wavevector parallel to the surface, and $a$ is the in-plane neighbour distance.
- Each spin has $z$ neighbours in its own layer and $p$ in each adjacent layer: $z=4$, $p=1$ for sc(001), and $z=6$, $p=3$ for the hcp basal surface.

All bonds are ferromagnetic, so the fully aligned state minimises every bond energy and is a ground state.

## 1. From bonds to a chain of layers

The Holstein–Primakoff representation has $S_i^z=S-a_i^\dagger a_i$ and, to lowest order, $S_i^+=\sqrt{2S}\,a_i$. Keeping quadratic terms, one bond contributes

$$-J_{ij}\mathbf S_i\cdot\mathbf S_j\;\to\;-J_{ij}S^2+J_{ij}S\,(a_i^\dagger-a_j^\dagger)(a_i-a_j).$$

A one-magnon amplitude $\psi_i$ therefore obeys $E\psi_i=\sum_jJ_{ij}S(\psi_i-\psi_j)$.

Take a plane wave along the surface with amplitude $u_n$ in layer $n$. The in-plane neighbours $\boldsymbol\delta$ contribute $JSL\,u_n$, where

$$L=\sum_{\boldsymbol\delta}\left(1-e^{i\mathbf k\cdot\boldsymbol\delta}\right)=z(1-\gamma_\parallel),\qquad \gamma_\parallel=\frac1z\sum_{\boldsymbol\delta}\cos\mathbf k\cdot\boldsymbol\delta .$$

In layer 0 this becomes $\varepsilon JSL\,u_0$. Each adjacent layer adds $JSp$ to the diagonal and couples through $-JS$ times a structure factor of modulus $g$.

**sc(001).** The neighbour in the next layer lies directly below, so $g=1$.

**hcp basal surface.** Layers alternate as A, B, A, B. From an A site, the three neighbours in either adjacent B layer have the same lateral displacements $\boldsymbol\tau_i$. The structure factor is $f=\sum_i e^{i\mathbf k\cdot\boldsymbol\tau_i}=g\,e^{i\varphi}$ from A to B, and $f^*$ from B to A. Multiplying the B amplitudes by $e^{-i\varphi}$ removes the phase from all equations and leaves the real coupling $g$. The differences $\boldsymbol\tau_i-\boldsymbol\tau_j$ with $i\neq j$ are the six in-plane neighbour vectors, so

$$g^2=|f|^2=3+6\gamma_\parallel=9-L .$$

In both cases the equations are

$$\frac{E}{JS}u_n=(L+2p)u_n-g(u_{n-1}+u_{n+1})\quad(n\ge1),$$

$$\frac{E}{JS}u_0=(\varepsilon L+p)u_0-g\,u_1 .$$

Waves $e^{\pm iqn}$ in the interior give the bulk continuum

$$\frac{E}{JS}=L+2p-2g\cos q,\qquad 0\le q\le\pi .$$

## 2. Localised modes

For $g>0$, insert $u_n=x^n$ with $|x|<1$. The interior equation gives $E/JS=L+2p-g(x+1/x)$, and the surface equation gives $E/JS=\varepsilon L+p-gx$. Equating them,

$$\lambda\equiv\frac1x=\frac{p+(1-\varepsilon)L}{g},\qquad E_s=JS(\varepsilon L+p-gx).$$

The mode exists when $|\lambda|>1$:

- $\lambda>1$: then $x+1/x>2$ and the energy lies below the continuum. Adjacent layers have equal signs of $u_n$. This is the acoustic surface mode.
- $\lambda<-1$: then $x+1/x<-2$ and the energy lies above the continuum. The signs alternate. This is the optical surface mode.

### sc(001)

With $p=g=1$ and $L=4(1-\gamma_\parallel)$,

$$\frac1x=1+(1-\varepsilon)L,\qquad E_s=JS(\varepsilon L+1-x).$$

For $\mathbf k\neq0$, $L>0$, so an acoustic mode exists exactly when $\varepsilon<1$. An optical mode requires $(\varepsilon-1)L>2$. The largest value of $L$ is 8, at the zone corner, so optical modes appear somewhere in the zone exactly when $\varepsilon>5/4$. At $\varepsilon=1$ there is no localised mode.

### hcp basal surface

With $p=3$ and $g=\sqrt{9-L}$,

$$\frac1x=\frac{3+(1-\varepsilon)L}{\sqrt{9-L}} .$$

Factorise $L=(3-g)(3+g)$. For $\mathbf k\neq0$, dividing $\lambda>1$ by $3-g$, and $\lambda<-1$ by $3+g$, gives

$$\text{acoustic: }\ \varepsilon<1+\frac1{3+g},\qquad \text{optical: }\ \varepsilon>1+\frac1{3-g}.$$

For $0<g<3$ the first bound lies between $7/6$ and $4/3$. Hence the unmodified surface, $\varepsilon=1$, already carries an acoustic mode at every such $\mathbf k$. The second bound falls towards $4/3$ as $g\to0$, so optical modes at $g>0$ appear somewhere exactly when $\varepsilon>4/3$.

At the zone corners $g=0$ and $L=9$. The layers decouple there, and the surface layer has energy $JS(9\varepsilon+3)$ against $15JS$ for the others. These isolated points do not affect the zone averages below.

## 3. Weight of the continuum in the surface layer

The thermal spin deviation of layer 0 needs the weight of each normalised mode there. For a localised mode, $\sum_n x^{2n}=1/(1-x^2)$, so the weight is $1-x^2$.

For a continuum mode, the interior equation can be extended to $n=0$ by a fictitious amplitude $u_{-1}$. It agrees with the surface equation if $u_{-1}=\lambda u_0$. With $u_0=1$ the solution is

$$u_n=\frac{\sin q(n+1)-\lambda\sin qn}{\sin q}.$$

Since $u_n\sin q=\operatorname{Im}\left[e^{iqn}(e^{iq}-\lambda)\right]$, this is a sine wave with squared amplitude $(1+\lambda^2-2\lambda\cos q)/\sin^2q$. In a slab of $N$ layers, $\sum_nu_n^2$ approaches $N/2$ times this value for large $N$, and the allowed $q$ are spaced by $\pi/N$. The sum over modes becomes $\int_0^\pi dq/\pi$ with surface weight

$$W(q)=\frac{2\sin^2q}{1+\lambda^2-2\lambda\cos q}=\frac{2\sin^2q}{(\lambda-\cos q)^2+\sin^2q}\le2 .$$

Completeness requires the weights in layer 0 to add to one. Thus $\frac1\pi\int_0^\pi W\,dq=x^2$ when a localised mode exists, and 1 when none does.

For sc(001) with $\varepsilon=1$, $\lambda=1$ and $W=1+\cos q=2\cos^2(q/2)$. The long waves have an antinode at the surface, with twice the mean weight.

## 4. Doubling of the Bloch coefficient

Let $\langle\dots\rangle$ denote the average over the in-plane Brillouin zone, and let $t=k_BT/JS$. The mean spin deviation per site in layer 0 is

$$n_0=\left\langle\int_0^\pi\frac{dq}{\pi}\frac{W(q)}{e^{E/k_BT}-1}\right\rangle+\left\langle\frac{1-x^2}{e^{E_s/k_BT}-1}\right\rangle_{\rm loc},$$

where the second average receives contributions where a localised mode exists. In a periodic bulk crystal the deviation $n_b$ is the first term with $W=1$.

**Continuum.** Write $E/JS=L+2(p-g)+2g(1-\cos q)$. This vanishes at $\mathbf k=0$, $q=0$ alone and is quadratic there, so it is bounded below by a positive constant times $k^2a^2+q^2$. Substitute $ka=\sqrt t\,\kappa$ and $q=\sqrt t\,s$. The integration measure supplies $t^{3/2}$. Since $L=O(t)$ and $p-g=O(L)$, we have $\lambda-1=O(t)$, and for fixed $\kappa$ and $s>0$

$$W=\frac{2\sin^2q}{(\lambda-1)^2+4\lambda\sin^2(q/2)}\longrightarrow\frac{2ts^2}{ts^2}=2\qquad(t\to0).$$

Because $W\le2$ and the energy bound gives an integrable Bose factor in three dimensions, dominated convergence allows the limit inside the integral. The continuum contributes $2n_b$ at order $t^{3/2}$.

**Acoustic modes.** Here $0<x<1$, so $E_s\ge\varepsilon JSL$. At small $L$, $1-x^2\le2(1-x)\le2(\lambda-1)=O(L)$. Elsewhere $1-x^2\le1$ and $L$ is bounded away from zero. Hence $1-x^2\le CL$ with a constant $C$, and the contribution is at most $C\langle L/(e^{\varepsilon L/t}-1)\rangle$. With $L$ quadratic in $k$ and a two-dimensional measure, this is $O(t^2)$.

**Optical modes.** Here $x<0$, so $E_s\ge JSp$. Their contribution is at most of order $e^{-p/t}$.

Therefore, for every fixed $\varepsilon>0$,

$$\lim_{T\to0}\frac{n_0}{n_b}=2 .$$

The modified exchange changes the localised modes but not the leading $T^{3/2}$ coefficient.

### Bulk coefficients

For sc, $E/JS\to k^2a^2+q^2$. Expanding the Bose factor as a geometric series and integrating the Gaussians gives

$$n_b=\zeta(3/2)\left(\frac{k_BT}{4\pi JS}\right)^{3/2}.$$

For hcp, $L\to\tfrac32k^2a^2$ and $2(3-g)\to L/3$, so $E/JS\to2k^2a^2+3q^2$. The area per site in a layer is $\sqrt3a^2/2$. The $m$-th term of the series is

$$\frac{\sqrt3}{2}\cdot\frac{t}{8\pi m}\cdot\sqrt{\frac{t}{12\pi m}}=\frac{1}{32}\left(\frac{t}{\pi m}\right)^{3/2},$$

and summing over $m$ gives

$$n_b=\frac{\zeta(3/2)}{32}\left(\frac{k_BT}{\pi JS}\right)^{3/2}.$$

These are leading low-temperature terms. The magnetisation of a layer relative to saturation is $1-n/S$, so the surface reduction is $2n_b/S$ at this order.

## 5. Illustration: a model hcp basal surface with modified exchange

The model has hcp stacking, assumed nearest-neighbour exchange $J=$ 0.2 meV and assumed spin $S=$ 3.5. Two surfaces are compared: a softened one with assumed $\varepsilon=$ 0.5, and a stiffened one with assumed $\varepsilon=$ 1.6.

At the M point of the surface zone, the cosines for the three pairs of opposite in-plane neighbours are $1,-1,-1$. Hence $\gamma_\parallel=-1/3$, $L=8$ and $g=1$. The continuum runs from $12JS$ to $16JS$, which is 8.40 to 11.2 meV. Section 2 gives $1/x=3+8(1-\varepsilon)$ and $E_s=JS(8\varepsilon+3-x)$:

| Surface | $x$ | $E_s$ (meV) | Weight in layer 0 (%) | Mode |
|---|---|---|---|---|
| softened | 0.143 | 4.80 | 98.0 | acoustic |
| stiffened | −0.556 | 11.4 | 69.1 | optical |

The softened surface binds a mode below the continuum, and the stiffened surface binds one above it.

At $T=$ 5 K, the leading bulk term reduces the magnetisation by 0.202 % of saturation. The leading surface term is 0.405 %, the same for both values of $\varepsilon$. In this model, changing the surface exchange moves the localised mode from one side of the continuum to the other, while the leading surface demagnetisation stays at twice the bulk value.